# Shot noise and counting statistics of Andreev reflection

## Problem

A phase-coherent normal wire connects a normal reservoir to a superconductor. The reservoir's chemical potential lies $eV>0$ above that of the superconductor.

(a) Find the probability $R_n$ of Andreev reflection in terms of the normal-state transmission eigenvalues $T_n$.
(b) Find the cumulant generating function of the transferred charge.
(c) Find the current and the shot noise, and evaluate $S/2eI$ for tunnel and ballistic contacts.
(d) Evaluate the statistics for a diffusive wire.
(e) Apply the result to a model of a Cu wire on Nb.

## Premises and conventions

1. $e>0$ is the elementary charge, $I$ is the magnitude of the current, and energies $E$ are measured from the chemical potential of the superconductor. The temperature is $\Theta$, the gap is $\Delta$, and $k\Theta\ll eV\ll\Delta$. Thermal occupation is therefore taken at its zero-temperature limit.
2. All normal scattering is elastic and occurs in a normal region. An ideal lead with $N_c$ modes connects this region to the reservoir, and another with $N_c$ modes connects it to the superconductor. A barrier at the interface, if present, is counted as part of the scattering region.
3. The normal scattering matrix $s$ is independent of spin and constant for $|E|\le eV$. For a diffusive wire of length $L$ and diffusion coefficient $D$ this requires $eV\ll E_{\rm Th}=\hbar D/L^2$.
4. There is no magnetic field, so time-reversal symmetry gives $s=s^{T}$.
5. At the ideal interface an electron becomes a hole, and a hole an electron, with amplitude $-i$. This is the limit $E\ll\Delta$ of $\exp[-i\arccos(E/\Delta)]$, with the superconducting phase set to zero.
6. The counting time $t_0$ satisfies $eVt_0\gg h$, so contributions from the ends of the interval are dropped.
7. The noise convention is $S=2\int_{-\infty}^{\infty}d\tau\,\langle\delta I(0)\,\delta I(\tau)\rangle$. Sums over $n$ run over orbital channels, and the factor 2 for spin is written separately.

## (a) Andreev reflection probability

**Separation into channels.** Lead 1 is on the reservoir side and lead 2 on the superconductor side. For a symmetric unitary matrix, the polar decomposition reads

$$
s=\begin{pmatrix} r & t'\\ t & r'\end{pmatrix},\qquad
\begin{aligned}
r&=-U\sqrt{1-\mathcal T}\,U^{T}, & t'&=U\sqrt{\mathcal T}\,V_2^{T},\\
t&=V_2\sqrt{\mathcal T}\,U^{T}, & r'&=V_2\sqrt{1-\mathcal T}\,V_2^{T},
\end{aligned}
$$

where $U$ and $V_2$ are unitary and $\mathcal T=\mathrm{diag}(T_1,T_2,\dots)$. Holes scatter with $s^*$.

Let $u_n$ be the $n$th unit vector. An electron entering in mode $U^*u_n$ reaches the superconductor in mode $V_2u_n$, because $U^TU^*=1$. The interface turns it into a hole in the same mode. The hole matrix $r'^*=V_2^*\sqrt{1-\mathcal T}\,V_2^\dagger$ reflects this hole into mode $V_2^*u_n$. The interface turns it back into an electron, which $r'$ reflects into $V_2u_n$. The sequence closes within channel $n$, so each channel can be solved with scalar amplitudes.

**Solution for one channel.** Drop the index $n$ and let the incoming electron have amplitude 1. Let $p$ be the electron amplitude travelling towards the superconductor and $q$ the hole amplitude leaving it. Then $q=-ip$. The hole is reflected with amplitude $\sqrt{1-T}$ and converted to an electron with amplitude

$$
-i\sqrt{1-T}\,q=-\sqrt{1-T}\,p .
$$

This electron is reflected once more with amplitude $\sqrt{1-T}$, so

$$
p=\sqrt T-(1-T)\,p\quad\Rightarrow\quad p=\frac{\sqrt T}{2-T}.
$$

The hole and electron amplitudes returning to the reservoir are

$$
r_{he}=\sqrt T\,q=-\,\frac{iT}{2-T},
$$

$$
r_{ee}=-\sqrt{1-T}-\sqrt T\,\sqrt{1-T}\,p=-\frac{2\sqrt{1-T}}{2-T}.
$$

Their probabilities add to one, because $T^2+4(1-T)=(2-T)^2$. Hence

$$
\boxed{R_n=|r_{he}|^2=\frac{T_n^2}{(2-T_n)^2}}
$$

Outgoing holes occupy the modes $U^*u_n$ and outgoing electrons the modes $Uu_n$. Each set is orthonormal, so different channels have distinct outgoing states.

## (b) Counting statistics

**Incoming state.** Excitations with $E>0$ and both spins form a complete set. The reservoir fills electron states up to $E=eV$. Incoming electron excitations are therefore occupied for $0<E<eV$. An incoming hole at energy $E$ would be an empty electron state at $-E$; these states are filled, so no holes enter.

**Number of attempts.** For each channel and spin, the energy band of width $eV$ is spanned by orthonormal wave packets spaced by $h/(eV)$ in time. Filling the band is the same as filling every packet. The number of packets entering during $t_0$, including both spins, is per orbital channel

$$
M=\frac{2eVt_0}{h}.
$$

Since $s$ is constant over the band, every packet has the same amplitudes $r_{ee}$ and $r_{he}$.

**One attempt.** Let $a_e^\dagger$ create an incoming electron packet, and let $b_e^\dagger$ and $b_h^\dagger$ create the outgoing electron and hole packets. Scattering gives

$$
a_e^\dagger=r_{ee}\,b_e^\dagger+r_{he}\,b_h^\dagger .
$$

Scattering at $E>0$ relates incoming annihilation operators to outgoing annihilation operators, so the excitation vacuum remains the vacuum. Each filled packet thus produces one outgoing excitation.

Let $N$ count electrons transferred into the superconductor. If an electron returns, $N$ changes by 0. If a hole returns, $N$ changes by 2: one electron has entered, and the outgoing hole carries the opposite charge away. The generating function of one attempt is

$$
|r_{ee}|^2+|r_{he}|^2e^{2i\lambda}=1+R_n\left(e^{2i\lambda}-1\right).
$$

**All attempts.** Different packets, channels and spins occupy orthogonal outgoing modes, and the incoming state is a product over them. The generating functions therefore multiply:

$$
\boxed{\ln\langle e^{i\lambda N}\rangle=\frac{2eVt_0}{h}\sum_n\ln\left[1+R_n\left(e^{2i\lambda}-1\right)\right]}
$$

This describes independent binomial trials, each transferring charge $2e$ with probability $R_n$.

## (c) Current and noise

The cumulants $\kappa_j$ of $N$ are the $j$th derivatives with respect to $z=i\lambda$ at $z=0$. For one channel put $f(z)=\ln[1+R(e^{2z}-1)]$ and

$$
w(z)=\frac{Re^{2z}}{1+R(e^{2z}-1)} .
$$

Then $f'=2w$. Differentiating $w$ gives $w'=2w(1-w)$, so

$$
f''=4w(1-w),\qquad f'''=8w(1-w)(1-2w).
$$

At $z=0$, $w=R$. Therefore

$$
\kappa_1=2M\sum_nR_n,\qquad
\kappa_2=4M\sum_nR_n(1-R_n),
$$

$$
\kappa_3=8M\sum_nR_n(1-R_n)(1-2R_n).
$$

The current is

$$
I=\frac{e\kappa_1}{t_0}=\frac{4e^2}{h}V\sum_nR_n .
$$

For long $t_0$, the variance of the transferred charge is $e^2\kappa_2=t_0\int d\tau\,\langle\delta I(0)\,\delta I(\tau)\rangle=St_0/2$. Thus

$$
\boxed{S=\frac{2e^2\kappa_2}{t_0}=4e\,\frac{4e^2}{h}\,V\sum_nR_n(1-R_n)}
$$

and

$$
\frac{S}{2eI}=\frac{2\sum_nR_n(1-R_n)}{\sum_nR_n}.
$$

**Tunnel contact.** If all $T_n\to0$, then all $R_n\to0$ and each factor $1-R_n\to1$. Hence $S/2eI\to2$.

**Ballistic contact.** Each $T_n$ is 0 or 1, with at least one open channel. Then $R_n=T_n$, every product $R_n(1-R_n)$ vanishes, and $S/2eI=0$.

## (d) Diffusive wire

Let the elastic mean free path be $\ell\ll L$, and let $g=\langle\sum_nT_n\rangle\gg1$, where the brackets denote an average over disorder. The interface has no additional barrier. Dorokhov's distribution for a quasi-one-dimensional metallic wire is then, to leading order in $g$,

$$
T=\frac1{\cosh^2x},\qquad
\left\langle\sum_nF(T_n)\right\rangle=g\int_0^\infty dx\,F\left(\frac1{\cosh^2x}\right),
$$

for functions $F$ that vanish at least linearly as $T\to0$. The choice $F=T$ reproduces $g$, because $\int_0^\infty dx/\cosh^2x=1$.

The Andreev amplitude simplifies to

$$
\frac{T}{2-T}=\frac1{2\cosh^2x-1}=\frac1{\cosh2x},
\qquad R=\frac1{\cosh^22x}.
$$

Substitute $v=\tanh2x$, so that $dv=2R\,dx$ and $1-R=v^2$:

$$
\left\langle\sum_nR_n\right\rangle=\frac g2\int_0^1dv=\frac g2,
$$

$$
\left\langle\sum_nR_n(1-R_n)\right\rangle=\frac g2\int_0^1v^2\,dv=\frac g6.
$$

From here on, sums are replaced by their disorder averages. The ratio is

$$
\boxed{\frac{S}{2eI}=2\,\frac{g/6}{g/2}=\frac23}
$$

The current is $I=(4e^2/h)(g/2)V=G_NV$, where $G_N=(2e^2/h)g$ is the Landauer conductance of the wire in the normal state.

For the third cumulant, $1-2R=2v^2-1$ gives

$$
\left\langle\sum_nR_n(1-R_n)(1-2R_n)\right\rangle
=\frac g2\int_0^1v^2(2v^2-1)\,dv=\frac g{30},
$$

and hence $\kappa_3/\kappa_1=4/15$.

**Full generating function.** Put $\xi=e^{2i\lambda}-1$ and $y=2x$. The required integral is

$$
J(\xi)=\int_0^\infty dy\,\ln\left(1+\frac{\xi}{\cosh^2y}\right).
$$

For $\xi>0$, differentiate and substitute $v=\tanh y$:

$$
J'(\xi)=\int_0^1\frac{dv}{1+\xi-\xi v^2}
=\frac{\operatorname{artanh}\sqrt{\xi/(1+\xi)}}{\sqrt{\xi(1+\xi)}}
=\frac{\operatorname{arsinh}\sqrt\xi}{\sqrt{\xi(1+\xi)}}.
$$

The right side is the derivative of $\operatorname{arsinh}^2\sqrt\xi$, and $J(0)=0$. Therefore $J=\operatorname{arsinh}^2\sqrt\xi$. Both sides are analytic away from the cut $\xi\le-1$, so the equality continues to $|\lambda|<\pi/2$:

$$
\ln\langle e^{i\lambda N}\rangle=\frac{eVt_0}{h}\,g\,
\operatorname{arsinh}^2\sqrt{e^{2i\lambda}-1}.
$$

## (e) Numerical illustration: model of a Cu wire on Nb

A Cu wire of length $L=$ 200 nm ends on a superconducting Nb electrode. The bias is $V=$ 0.01 mV, the temperature is $\Theta=$ 0.01 K, and the counting time is $t_0=$ 1000 ns.

The model uses these assumed parameters: $\Delta=$ 1.5 meV, $D=$ 100 cm²/s, $\ell=$ 20 nm and $G_N=$ 0.2 A/V. The interface is assumed to have no barrier, and transport is assumed to be phase-coherent.

**Check of the premises.**

| Quantity | Value |
|---|---|
| $k\Theta$ | 8.62 × 10⁻⁴ meV |
| $eV$ | 0.0100 meV |
| $E_{\rm Th}=\hbar D/L^2$ | 0.165 meV |
| $g=hG_N/(2e^2)$ | 2580 |
| $eVt_0/h$ | 2420 |

Here $k\Theta$ is less than a tenth of $eV$, while $eV$ is less than a tenth of $E_{\rm Th}$ and less than a hundredth of $\Delta$. The mean free path is less than a fifth of $L$, and both $g$ and $eVt_0/h$ exceed one thousand.

**Current and noise.** The current is

$I=G_NV=$ 2.00 × 10⁻⁶ A.

The noise is

$S=\tfrac23\,(2eI)=$ 4.27 × 10⁻²⁵ A²/Hz.

**Transferred charge.** During $t_0$ the mean number of transferred electrons is

$\kappa_1=It_0/e=$ 1.25 × 10⁷,

which corresponds to 6.24 × 10⁶ Andreev reflections on average. The standard deviation of the electron number is

$\sqrt{\kappa_2}=\sqrt{2\kappa_1/3}=$ 2880.

For this diffusive model, $S/2eI=$ 0.667.